# Choosing the trust radius in second-order orbital optimisation

When a self-consistent-field calculation is handed to a second-order solver, the user must decide how far the orbitals may rotate in one iteration. Some programs ask for a maximum length of the vector of rotation parameters, the trust radius; others ask for a level shift. If the limit is too loose, the energy can rise although the equations were solved correctly. If it is too tight, the solver creeps. The analysis below shows how radius and shift are connected, why the lowest root of one symmetric eigenproblem supplies both, and when that root fails to give a step.

## The quantities being expanded

Algebra is in atomic units. Let the real parameters $x$ rotate occupied orbitals $i,j$ into empty orbitals $a,b$. About the current orbitals,

$$E(x)=E(0)+q(x)+O(|x|^3),\qquad q(x)=g\cdot x+\tfrac12x\cdot Hx .$$

For closed-shell Hartree–Fock theory, write $C\to Ce^{K}$ with $K_{ai}=x_{ai}$, $K_{ia}=-x_{ai}$. In the current orbital basis let $P$ be the projector on the occupied orbitals, so that

$$E=2\,\mathrm{tr}\,hP+\mathrm{tr}\,P\,G[P]+E_{\rm nuc},$$
$$G[P]_{pq}=\sum_{rs}\left[2(pq|rs)-(pr|qs)\right]P_{rs}.$$

Since $G$ is linear and symmetric, a change $\delta P$ costs $2\,\mathrm{tr}F\delta P+\mathrm{tr}\,\delta P\,G[\delta P]$, with $F=h+G[P]$. Expanding $e^KPe^{-K}$ gives $\delta P=[K,P]+\tfrac12[K,[K,P]]+\dots$. The first-order part has elements $x_{ai}$ in both the $ai$ and $ia$ positions. The second-order part is $-x^Tx$ in the occupied block and $xx^T$ in the empty block, with $x$ read as a matrix.

The linear energy is therefore $4\sum F_{ai}x_{ai}$. The quadratic energy is

$$2\sum_{abi}F_{ab}x_{ai}x_{bi}-2\sum_{aij}F_{ij}x_{ai}x_{aj}
+2\sum_{aibj}x_{ai}\left[4(ai|bj)-(ab|ij)-(aj|bi)\right]x_{bj}.$$

Setting this equal to $\frac12x\cdot Hx$ gives

$$g_{ai}=4F_{ai},$$
$$H_{ai,bj}=4\left[\delta_{ij}F_{ab}-\delta_{ab}F_{ij}+4(ai|bj)-(ab|ij)-(aj|bi)\right].$$

What follows needs only $g\ne0$ and a real symmetric $H$. Let $h_i$ be the eigenvalues of $H$, $\lambda_1$ the lowest, and $g_i$ the components of $g$ on the eigenvectors.

## Why an unrestricted Newton step is unsafe

Newton's step solves $Hx=-g$, so its slope is

$$g\cdot x_N=-\sum_i\frac{g_i^2}{h_i}.$$

Each mode with $h_i<0$ contributes a positive term: along it, Newton's step climbs towards a maximum. If these terms dominate, the whole step points uphill. This happened in 145 of 300 random indefinite models.

## The step inside a trust radius

Now minimise $q$ subject to $|x|\le\Delta$. On the boundary, the stationary points of $q-\frac12\mu(|x|^2-\Delta^2)$ obey

$$(H-\mu)x=-g. \tag{1}$$

This is a level-shifted Newton equation: every eigenvalue of $H$ is raised by $-\mu$. The gradient of $q$ at such a point is $g+Hx=\mu x$. Moving inwards, along $-x$, changes $q$ at the rate $-\mu|x|^2$, which must not be negative at a minimum. Hence $\mu\le0$.

Suppose in addition that $H-\mu$ has no negative eigenvalue. For any $z$, replacing $g$ by $-(H-\mu)x$ gives

$$q(z)-q(x)=\tfrac12(z-x)\cdot(H-\mu)(z-x)+\tfrac12\mu\left(|z|^2-|x|^2\right). \tag{2}$$

For $|z|\le|x|$ both terms are non-negative. The step is then the global minimiser of the model in the ball of radius $|x|$, although $H$ may be indefinite.

## The eigenproblem that chooses the shift

For $\alpha>0$, define the augmented Hessian

$$L(\alpha)=\begin{pmatrix}0&\alpha g^T\\ \alpha g&H\end{pmatrix}.$$

Let $\mu$ now be its lowest eigenvalue. If the eigenvector has a nonzero first component, scale it to $(1,\alpha x)$. The two rows read

$$\alpha^2g\cdot x=\mu,\qquad \alpha g+\alpha Hx=\mu\alpha x .$$

Dividing the second by $\alpha$ gives equation (1). The required signs follow from the variational principle for the lowest eigenvalue.

- The trial vector $(1,-\epsilon g)$ has Rayleigh quotient $(-2\alpha\epsilon|g|^2+\epsilon^2g\cdot Hg)/(1+\epsilon^2|g|^2)$. This is negative for small positive $\epsilon$, so $\mu<0$.
- The trial vector $(0,v_1)$, with $v_1$ the normalised lowest mode of $H$, has quotient $\lambda_1$. Hence $\mu\le\lambda_1$, and $H-\mu$ has no negative eigenvalue.

The first row then gives the slope. For the model energy, equation (1) gives $x\cdot Hx=\mu|x|^2-g\cdot x$, so $q=\frac12g\cdot x+\frac12\mu|x|^2$. Therefore

$$g\cdot x=\frac{\mu}{\alpha^2}<0,\qquad q(x)=\frac{\mu}{2}\left(\frac1{\alpha^2}+|x|^2\right)<0. \tag{3}$$

This proves descent in slope and in the quadratic model without assuming that $H$ is positive.

The remaining condition is the nonzero first component. It is guaranteed when $g_1=g\cdot v_1\ne0$. The trial vector $(\delta,v_1)$ has quotient $\lambda_1+2\alpha\delta g_1+O(\delta^2)$, which a small $\delta$ of the right sign brings below $\lambda_1$; so $\mu<\lambda_1$. If the first component were zero, the lower row would make $\mu$ an eigenvalue of $H$, which is impossible below $\lambda_1$.

## How $\alpha$ sets the radius

For $\mu<\lambda_1$, equation (1) gives

$$|x|^2=\sum_i\frac{g_i^2}{(h_i-\mu)^2},$$

which increases with $\mu$. Putting $x$ into the first row gives

$$f(\mu)=\mu+\alpha^2S(\mu)=0,\qquad S(\mu)=\sum_i\frac{g_i^2}{h_i-\mu}. \tag{4}$$

Differentiating along the root, with $dS/d\mu=|x|^2$,

$$\frac{d\mu}{d\alpha}=-\frac{2\alpha S}{1+\alpha^2|x|^2}<0 .$$

A larger $\alpha$ thus lowers $\mu$ and shortens the step. There are three useful limits.

- For large $\alpha$, $S\approx|g|^2/|\mu|$, so $\mu\approx-\alpha|g|$ and $x\approx-g/(\alpha|g|)$. This is a short step of steepest descent.
- For $\alpha\to0$ with $\lambda_1<0$ and $g_1\ne0$, $\mu\to\lambda_1$ and the length grows without limit. Every radius is therefore reached by one value of $\alpha$.
- For $\alpha\to0$ with $H$ positive definite, $\mu\to0$ and the step becomes Newton's. A radius larger than $|x_N|$ then has no effect.

Near a minimum at which $H$ is positive definite one can keep $\alpha=1$. Then $\mu=g\cdot x=O(|g|^2)$. Subtracting $Hx_N=-g$ from (1) gives $x-x_N=\mu H^{-1}x=O(|g|^3)$, so Newton's fast final convergence survives.

If a program wants a shift instead of a radius, the sum for $|x|^2$ gives a bracket. Replacing each denominator by the smallest one bounds the sum from above; keeping only the lowest mode bounds it from below. With $|x|=\Delta$ and $\mu<\lambda_1$,

$$\lambda_1-\frac{|g|}{\Delta}\le\mu\le\lambda_1-\frac{|g_1|}{\Delta}. \tag{5}$$

Here $\mu$ shifts $H$ as normalised above. A level shift $b$ added to the empty-orbital block $F_{ab}$ raises every eigenvalue of $H$ by $4b$, so a program using that convention needs $b=-\mu/4$. A fixed shift can be too small at a bad start and needlessly large near the minimum.

## The hard case: symmetry hides the downhill mode

If the current orbitals keep a symmetry that the lowest mode breaks, then $g_1=0$. (For a degenerate $\lambda_1$, this means that $g$ is orthogonal to its whole eigenspace.) The function $f$ rises from $-\infty$ as $\mu$ rises towards $\lambda_1$, so a root below $\lambda_1$ exists if $f(\lambda_1)>0$. For $\lambda_1\ge0$ this holds. For $\lambda_1<0$ it requires $\alpha>\alpha_c$, where

$$\alpha_c^2=\frac{-\lambda_1}{\sum'_i g_i^2/(h_i-\lambda_1)}$$

and the prime omits modes with $h_i=\lambda_1$. Below $\alpha_c$ the lowest eigenvector is $(0,v_1)$ and defines no Newton step.

Take $h=(-2,1,3)$ and $g=(0,1,0.5)$ in model units. The primed sum is $1/3+0.25/5=0.383$, so $\alpha_c=\sqrt{2/0.383}=2.28$. The steps given by the lowest root, for $\alpha>\alpha_c$, lengthen as $\mu\to\lambda_1$ and approach the limit $\sqrt{1/9+0.25/25}=0.348$. For a larger radius, set $\mu=\lambda_1$ and use

$$x=x_\perp+\tau v_1,\qquad \tau^2=\Delta^2-|x_\perp|^2,$$

where $x_\perp$ solves (1) without the lowest mode. Equation (2) still applies, so this is a global minimiser; either sign of $\tau$ serves. For $\Delta=1$ the model energy is $-1.19$, which a direct search of the ball confirmed.

A higher root can still give a descent step. Keep one direction per distinct $h_i$, the projection of $g$ on that eigenspace, and drop those where it vanishes. An eigenvector of the reduced $L$ with zero first component would have to lie on a single such direction and be orthogonal to $g$, a contradiction. The trial vector containing $g$ makes the lowest reduced root negative, and (3) follows. At $\alpha=1$ the example has this root at $-0.668$, above the decoupled root at $-2$. Its step descends, but $H-\mu$ now has a negative eigenvalue, so global optimality is lost.

## When the true energy falls

Let $M$ be a Lipschitz constant of the Hessian: $\|H(x)-H(0)\|\le M|x|$ in the region of the step. Taylor's formula with integral remainder gives

$$|E(x)-E(0)-q(x)|\le\int_0^1(1-t)\,tM|x|^3\,dt=\frac{M|x|^3}{6}.$$

By (3), $q<-\frac12|\mu||x|^2$. The true energy therefore falls whenever

$$|x|\le\frac{3|\mu|}{M}. \tag{6}$$

Shrinking the radius eventually satisfies this. Equation (1) gives $|g|\le(\|H\|+|\mu|)\Delta$, so $|\mu|\ge|g|/\Delta-\|H\|$ grows as $\Delta$ falls. The condition is sufficient, not necessary: in a test on nonlinear models, all 402 steps that met it lowered the energy, while 2 of the 194 steps outside it raised it.

Since $M$ is seldom known, compare the true change with the prediction through $\rho=[E(x)-E(0)]/q(x)$. Reject a step that raises the energy, and shrink the radius when $\rho$ is small. The example below halves the step length for the next radius when $\rho<0.25$ and doubles the radius when $\rho>0.75$, up to a cap of 0.8 rad. It also keeps $\alpha\ge1$: it takes the $\alpha=1$ step when that step lies inside the radius, and otherwise raises $\alpha$ until the length equals the radius. These thresholds are choices, not consequences of the theory.

## What an unfinished inner iteration is worth

A Davidson solver does not store $H$; it needs products $Hv$. Let the columns of $V$ be an orthonormal basis whose span contains $g$. Projecting $L$ gives a small matrix with $V^Tg$ and $V^THV$ in place of $g$ and $H$. If its lowest eigenvector is $(1,\alpha y)$, put $x=Vy$. The first row is again $\alpha^2g\cdot x=\mu_V$. The second, multiplied by $y^T$, again gives $x\cdot Hx=\mu_V|x|^2-g\cdot x$. The trial vector containing $g$ lies in the space, so $\mu_V<0$ and both signs in (3) survive.

An unconverged inner iteration thus gives a descent step, provided its first component is nonzero. What it lacks is global optimality, and its length may differ from the intended radius. A space spanned by $g,Hg,H^2g,\dots$ cannot reveal a mode with $g_1=0$, because each product keeps that component zero. A vector with a component on $v_1$ is needed to find it. The preconditioned vectors of a Davidson solver leave this space and may supply one. If symmetry is the cause of $g_1=0$ and the preconditioner respects that symmetry, they do not, and a trial vector that breaks the symmetry must be added.

## A bad start for the NaCl molecule

The example uses restricted Hartree–Fock theory in the 6-31G basis, at a chosen bond length of 2.40 angstrom. It omits electron correlation and relativity, and the basis is small. There are $14\times12=168$ rotations. The start rotates one of the two degenerate highest occupied orbitals by 1.20 rad into the lowest empty one; a much smaller random rotation removes the remaining symmetry. The Mulliken charge of Na, a basis-dependent measure, changes from $+0.78\,e$ in the self-consistent solution to $-0.91\,e$. The start lies 18.43 eV above that solution. These values are not converged in the basis: in cc-pVTZ the charges are $+0.58\,e$ and $-1.08\,e$, the start lies 18.94 eV up, and the total energy is 1.7 eV lower.

One Hessian eigenvalue is negative, $\lambda_1=-40.62$ eV, with $|g_1|=16.61$ eV. Along this mode Newton's step moves $16.61/40.62=0.41$ rad uphill and adds $16.61^2/40.62=6.8$ eV to the slope. The other modes outweigh it, so the total slope is $-17.6$ eV: here Newton's step does point downhill. Yet it is 2.58 rad long, and the true energy rises by 1.03 eV where the model predicted a fall of 8.8 eV. The sign of this change depends on the basis: in 6-31G* the Newton step is 3.23 rad long and the energy falls by only 1.55 eV against a predicted 10.6 eV.

The augmented Hessian with $\alpha=1$ does not by itself keep the step where the quadratic model holds. Its step is 2.46 rad long, and (3) gives $q=-\frac12(47.41)(1+2.457^2)=-167$ eV, far more than the 18.43 eV separating the start from the self-consistent solution. The true energy rises by 7.1 eV. Limiting the step by a radius brings the model and the true energy back into agreement:

| $\Delta$ (rad) | $\mu$ (eV) | $q$ (eV) | true change (eV) | $\rho$ |
|---|---|---|---|---|
| 0.40 | −86.3 | −12.59 | −10.65 | 0.846 |
| 0.20 | −146.4 | −6.28 | −6.06 | 0.965 |
| 0.10 | −302.5 | −3.34 | −3.32 | 0.994 |
| 0.05 | −661.8 | −1.77 | −1.76 | 0.999 |

At 0.20 rad, $\alpha=4.674$, and the slope is $-146.4/4.674^2=-6.70$ eV. The bracket (5) runs from $-40.6-37.93/0.20=-230$ eV to $-40.6-16.61/0.20=-124$ eV and contains the shift. The smallest radius has the best prediction but gains about one sixth as much energy as the largest. A value of $\rho$ close to one is therefore no reason to keep a short radius.

With $\alpha$ held at 4.674, the value found beforehand from the full matrix for a radius of 0.20 rad, the Davidson solver needed 6 vectors; a solver given only the radius must also adjust $\alpha$. With one vector, the gradient itself, the slope was already $-5.76$ eV; with two it was $-6.70$ eV. The one-vector step is $5.76/37.93=0.15$ rad long, short of the intended radius.

Starting with a radius of 0.40 rad, the full optimisation accepted five steps and rejected none. After the first step the lowest Hessian eigenvalue was positive, 8.95 eV. The last three gradients before convergence were 6.23, 0.606 and 0.0104 eV, followed by $2.7\times10^{-6}$ eV. The last two ratios of a gradient to the square of its predecessor, $0.028$ and $0.025\ \mathrm{eV}^{-1}$, are nearly equal, as expected for quadratic convergence. The final energy, $-16908.92$ eV ($-621.3914$ hartree), agrees with the ordinary self-consistent result to the digits in the numerical output.

## Setting the radius

- For a doubtful start, a few tenths of a radian is a reasonable first trial: 0.40 rad worked here. This is one molecule's evidence, not a universal value.
- If steps are rejected or $\rho$ is small, reduce the radius. Tightening the inner solver cannot repair a quadratic model used too far out.
- If $\rho$ stays near one while the steps remain at the limit, enlarge the radius.
- If $\alpha$ is kept at or above one and the $\alpha=1$ step is shorter than the radius, the radius did not limit that step; enlarging it changes nothing, but reduce it below the step length if $\rho$ is small.
- When the gradient vanishes, check the lowest Hessian eigenvalue. With $g=0$ the theorem gives no step, and a negative eigenvalue means that the point is not a minimum: it is a saddle point if other eigenvalues are positive. Rotate along that mode, with either sign, and restart. A positive eigenvalue shows a minimum only among real closed-shell rotations: for H$_2$ at 2.5 angstrom in 6-31G it is 44 eV, yet an unrestricted solution lies 3.8 eV lower.

## Table of computed values

```
random indefinite models: 300, Newton uphill in 145
largest gap to ball search: 4.6e-13 (model units)
order in g of difference from Newton step: 2.999
hard-case model: h = [-2.  1.  3.]  g = [0.  1.  0.5]
  critical alpha 2.2842, longest coupled step 0.3480
  at alpha=1: lowest root -2.0000, coupled root -0.6678
  minimum of q for radius 1: -1.1917
energy bound: 402 steps inside, all fall; 194 outside, 2 rise
NaCl RHF/6-31G, bond 2.40 angstrom, start angle 1.20 rad
occupied 14, empty 12, rotations 168
SCF energy -16908.9208 eV = -621.391377 hartree
start energy above SCF 18.4256 eV
Mulliken charge of Na: SCF 0.780 e, start -0.906 e
negative Hessian eigenvalues at start: 1
lowest -40.6198 eV, second 2.3732 eV, highest 11517.3 eV
|g| 37.9345 eV, |g| on lowest mode 16.6114 eV
Newton: length 2.5827 rad, slope g.x -17.6397 eV, q -8.8199 eV
Newton true energy change 1.0331 eV
alpha=1: mu -47.4102 eV, length 2.4569 rad
radius/rad  alpha  mu/eV  g.x/eV  q/eV  true change/eV  ratio
  0.40  2.7554  -86.2851  -11.3653  -12.5854  -10.6452  0.8458
  0.20  4.6740  -146.3916  -6.7009  -6.2783  -6.0567  0.9647
  0.10  9.0935  -302.5399  -3.6586  -3.3420  -3.3219  0.9940
  0.05  18.7689  -661.7696  -1.8786  -1.7665  -1.7647  0.9990
Davidson at radius 0.20 rad: 6 vectors, size, mu/eV, g.x/eV
  1  -125.73343  -5.75531
  2  -146.26907  -6.69531
  4  -146.39159  -6.70092
  6  -146.39159  -6.70092
iteration  E-E_SCF/eV  |g|/eV  lowest h/eV  mu/eV  |x|/rad
  0  18.4255805  37.93448  -40.6198  -86.285092  0.40000
  1  7.7803443  20.81704  8.9485  -12.989534  0.70786
  2  0.2745315  6.23237  22.1318  -0.506156  0.11745
  3  0.0034871  0.60581  20.5215  -0.006901  0.01575
  4  0.0000009  0.01038  20.2907  -0.000002  0.00024
accepted 5, rejected 0, saddle kicks 0
final energy minus SCF -0.0000000 eV, |g| 2.7e-06 eV
final lowest Hessian eigenvalue 20.2857 eV
final Mulliken charge of Na 0.780 e
```
